# Interface image energy and the +1/0 level in silica

## Question

A defect in silica can be neutral or carry one positive elementary charge $+e$. It lies at a distance $d=0.5$ nm (5 angstrom) from silicon. Treat the interface as a flat, abrupt boundary at $z=0$, with silicon in $z<0$ and silica in $z>0$. Both media are semi-infinite, linear and local, with relative permittivities $\varepsilon_s=11.7$ and $\varepsilon_o=3.9$. There are no free carriers and no applied field. The positive state is represented by a point charge on the $z$ axis at $z=d$.

Use $K=e^2/(4\pi\varepsilon_0)=1.440$ eV nm. Measure the Fermi level $E_F$ upward from the silicon valence band edge. When comparing the defect near silicon with the same defect deep in the oxide, hold fixed the band alignment and all short-range contributions to its energy.

## (a) Find the potential in both media.

**Answer.** The potential must have the charge as its source in the oxide, have no source in silicon, and vanish far away. Let $s$ be the distance from the $z$ axis, and define

$$R_\pm=\sqrt{s^2+(z\mp d)^2}.$$

Thus $R_+$ is measured from the real charge and $R_-$ from its mirror point at $z=-d$. Try an image charge $re$ at the mirror point for the oxide potential, and a charge $te$ at the real position for the silicon potential:

$$\phi_o=\frac{e}{4\pi\varepsilon_0\varepsilon_o}\left(\frac1{R_+}+\frac r{R_-}\right),\qquad
\phi_s=\frac{e}{4\pi\varepsilon_0\varepsilon_s}\frac t{R_+}.$$

Each fictitious charge lies outside the region where its potential is used, so it adds no source there.

At $z=0$ both distances equal $R=\sqrt{s^2+d^2}$. Continuity of the potential gives

$$\frac{1+r}{\varepsilon_o}=\frac{t}{\varepsilon_s}.$$

The interface has no free charge, so $\varepsilon\,\partial\phi/\partial z$ is also continuous. At $z=0$,

$$\frac{\partial}{\partial z}\frac1{R_+}=\frac d{R^3},\qquad
\frac{\partial}{\partial z}\frac1{R_-}=-\frac d{R^3}.$$

The permittivities cancel against those in the potentials, which leaves $1-r=t$. Substitution in the first condition gives

$$\varepsilon_s(1+r)=\varepsilon_o(1-r),$$

$$r=\frac{\varepsilon_o-\varepsilon_s}{\varepsilon_o+\varepsilon_s},\qquad
t=1-r=\frac{2\varepsilon_s}{\varepsilon_o+\varepsilon_s}.$$

Both conditions now hold at every $s$. Since the sources, the boundary conditions and the decay at infinity are all satisfied, this is the required solution. Numerically,

$$r=\frac{3.9-11.7}{3.9+11.7}=-\frac12,\qquad t=\frac32.$$

The image is negative because silicon is more polarizable than silica. It represents the effect of bound charge at the interface; no electron sits at the mirror point.

## (b) Find the interface energy of the charged state, and justify its numerical factor.

**Answer.** The term $1/R_+$ in $\phi_o$ is the charge's own potential in uniform silica. It diverges at the point charge, but it is the same deep in the oxide and cancels in the comparison. The interface contributes the image term, evaluated at a distance $2d$ from the image:

$$\phi_{\rm ind}=\frac{re}{4\pi\varepsilon_0\varepsilon_o(2d)}.$$

This potential is created by the charge itself. If a fraction $\lambda$ of the charge is present, the induced potential is $\lambda\phi_{\rm ind}$. Adding $e\,d\lambda$ costs $e\lambda\phi_{\rm ind}\,d\lambda$, so

$$W=e\phi_{\rm ind}\int_0^1\lambda\,d\lambda
=\frac12e\phi_{\rm ind}
=\frac{rK}{4\varepsilon_od}.$$

The force gives the same factor. When the charge is at $z$, its image is at $-z$, and

$$F_z=\frac{rK}{\varepsilon_o(2z)^2}.$$

An external agent that moves the charge slowly from infinity applies $-F_z$ and does work

$$W=-\int_\infty^dF_z\,dz
=\int_d^\infty\frac{rK}{4\varepsilon_oz^2}\,dz
=\frac{rK}{4\varepsilon_od}.$$

The image moves with the charge, which is why the full interaction energy of two independent fixed charges would be twice too large. With the given values,

$$\phi_{\rm ind}=-\frac{0.5(1.440)}{3.9(1.00)}\ {\rm V}=-0.185\ {\rm V},\qquad W=-0.092\ {\rm eV}.$$

A numerical solution of Poisson's equation for these two media, made without image charges, also gives $-0.0923$ eV.

## (c) Find the change in the +1/0 level. Does a 0/−1 level move the same way?

**Answer.** The thermodynamic +1/0 level is the Fermi energy at which the two formation energies are equal. Forming the positive state transfers an electron to a reservoir at $E_F$, so its formation energy contains $+E_F$:

$$E_+(E_F)=E_+(0)+E_F+W,\qquad E_0={\rm constant}.$$

Here $E_+(0)$ is the value deep in the oxide at $E_F=0$. The neutral state has no net charge and therefore no monopole image energy; its smaller multipole terms are neglected. Equating the energies gives

$$E_F^{+/0}=E_0-E_+(0)-W,\qquad
\Delta E_F^{+/0}=-W=+0.092\ {\rm eV}.$$

The level rises by about 0.09 eV (92 meV). The positive state is stable below the level, so lowering its energy extends its range of stability upward.

For an example with round parameters, not those of a named defect, take $E_0=5.00$ eV and $E_+(0)=4.40$ eV. The level is at $0.60$ eV deep in the oxide and at

$$5.00-4.40+0.092=0.692\ {\rm eV}$$

near silicon.

A negative state has the same $W$, because reversing the charge also reverses its image. Its formation energy is $E_-(0)-E_F+W$, since it takes an electron from the reservoir. Its crossing with the neutral state is

$$E_F^{0/-}=E_-(0)-E_0+W.$$

For $E_-(0)=6.00$ eV, this level falls from $1.00$ to $0.908$ eV. The interface stabilizes both charged states, and the two levels move in opposite directions.

## (d) Examine the limits of the formula.

**Answer.** If $\varepsilon_s=\varepsilon_o$, then $r=0$ and the shift vanishes, as it must without a dielectric boundary. If vacuum replaces silicon, $r$ is positive and the charge is repelled. At the same distance $W=+0.109$ eV, so the +1/0 level falls, now measured on an energy scale fixed to the oxide bands.

If $\varepsilon_s\to\infty$, then $r\to-1$, as for a perfect conductor, and the shift doubles to $0.185$ eV.

Far from the interface the shift vanishes as $1/d$. Close to it, the formula diverges because a point charge approaches a perfectly sharp boundary. A real defect has a finite size, and a real interface has atomic structure, so this divergence is not physical. Even at 0.5 nm the position matters: the formula gives $0.115$ eV at 0.4 nm and $0.077$ eV at 0.6 nm.

## (e) A metal gate is placed at $z=L=2.0$ nm. Find the new image shift with the gate grounded.

**Answer.** Reflection in the silicon boundary multiplies a charge by $r$, and reflection in the metal multiplies it by $-1$. The first reflections of the defect charge are $re$ at $-d$ and $-e$ at $2L-d$. Their distances from the defect are $2d$ and $2(L-d)$.

Each of these must be reflected in the other boundary. This produces two charges $-re$, at $2L+d$ and $-2L+d$, both at distance $2L$ from the defect. Every further pair of reflections multiplies a charge by $-r$ and adds $2L$ to its distance. With the factor 1/2 from part (b),

$$W_L=\frac K{2\varepsilon_o}\sum_{n=0}^{\infty}(-r)^n
\left[\frac r{2d+2nL}-\frac1{2(L-d)+2nL}-\frac{2r}{2L+2nL}\right].$$

For the given lengths in nm, the first bracket is $-1/2-1/3+1/4=-7/12$. The full sum gives a rise of $0.123$ eV, compared with $0.092$ eV without the gate. The increase is smaller than the gate's own direct image would suggest, because the doubly reflected charges are positive and oppose it.

## (f) Show how a different silicon response changes the result. Apply this to a conducting layer and to short-range screening.

**Answer.** Return to a semi-infinite oxide and resolve the potential into in-plane wavevectors $k$, using

$$\frac1{\sqrt{s^2+a^2}}=\int_0^\infty J_0(ks)e^{-ka}\,dk\qquad(a>0),$$

where $J_0$ is the Bessel function of order zero. Between silicon and the charge, each component is proportional to

$$e^{k(z-d)}+R(k)e^{-k(z+d)}.$$

Describe silicon by an effective surface permittivity $\eta(k)$, defined as $-D_z/(\varepsilon_0k\phi)$ at $z=0$, where $D_z$ and $\phi$ are the components of displacement and potential. The oxide side gives $-D_z/(\varepsilon_0k\phi)=\varepsilon_o(1-R)/(1+R)$. Hence

$$R(k)=\frac{\varepsilon_o-\eta(k)}{\varepsilon_o+\eta(k)},\qquad
W=\frac K{2\varepsilon_o}\int_0^\infty R(k)e^{-2kd}\,dk.$$

For ordinary silicon $\phi\propto e^{kz}$, so $\eta=\varepsilon_s$. Then $R=r$, the integral is $r/(2d)$, and part (b) is recovered.

**Conducting layer.** Represent mobile carriers by a grounded plane at depth $c=1.0$ nm inside silicon. The potential above it is proportional to $\sinh[k(z+c)]$, giving $\eta=\varepsilon_s\coth(kc)$. This exceeds $\varepsilon_s$, so the attraction is stronger. The integral gives a level shift of $0.128$ eV.

**Short-range screening.** Silicon screens rapidly varying fields less well than uniform ones. Let its permittivity depend on the total wavevector $Q$, with $Q^2=k^2+q^2$ and $q$ the component along $z$. Assume that electrons reflect specularly at the surface. The silicon problem can then be extended evenly to all space, with a sheet source at $z=0$ supplying the jump in $D_z$. If $-D_z/\varepsilon_0=D$ on the silicon side, the jump is $2\varepsilon_0D$, and Poisson's equation becomes $Q^2\varepsilon(Q)\phi(Q)=2D$. Transforming back to $z=0$ and using $D=\eta k\phi(0)$,

$$\frac1{\eta(k)}=\frac{2k}{\pi}\int_0^\infty\frac{dq}{Q^2\varepsilon(Q)}.$$

As a simple model, take

$$\varepsilon(Q)=1+\left[\frac1{\varepsilon_s-1}+\frac{Q^2}{q_{\rm TF}^2}\right]^{-1},$$

with $q_{\rm TF}=20.9$ nm$^{-1}$, the Thomas–Fermi wavevector of an electron gas with silicon's valence density. It equals $\varepsilon_s$ at $Q=0$ and decreases with $Q$, so $\eta<\varepsilon_s$ and the attraction weakens. The shift becomes $0.065$ eV. This is a model estimate, and the oxide is still treated as local. The fall is tied to the specular assumption, which forces the normal polarization of silicon to zero at the surface, so that a thin layer screens poorly: local silicon behind a vacuum gap of 0.046 nm gives nearly the same value, $0.063$ eV. At a bonded Si/SiO$_2$ interface the polarization need not vanish, and a transition layer of intermediate permittivity acts the other way; for example, a layer 0.2 nm thick with permittivity 6 on the oxide side gives $0.119$ eV. The model therefore does not fix the direction of the real correction. It does show that even the first significant digit of the continuum result is not secure at this distance.

## (g) How should the result be used for a silicon transistor?

**Answer.** The permittivities are usual values for silicon and thermal oxide, and a gate oxide about 2 nm thick is a realistic thin-oxide case. The assumption of zero field, however, does not hold in operation. Take a rough operating field of 5 MV/cm, about half the rough breakdown strength of good oxide. Since 1 MV/cm is 0.1 V/nm, the potential drop between interface and defect changes the energy of the positive state by

$$eFd=0.5\times0.5\ {\rm eV}=0.25\ {\rm eV}.$$

If the field points toward silicon, the oxide is at the higher potential and the +1/0 level falls by this amount relative to the silicon band edge at the surface. If the field is reversed, the level rises. The field term equals the image term in size at 1.85 MV/cm. A field of 5 MV/cm also requires a silicon sheet charge of about $1.1\times10^{13}$ elementary charges per cm$^2$. When mobile carriers supply it, the conducting-layer estimate is more relevant than carrier-free silicon, although a perfectly grounded plane screens somewhat more strongly than a thin carrier sheet with a finite density of states at the same depth, and a real layer is spread in depth.

The time scale matters as well. The static value 3.9 includes motion of the oxide ions, as a thermodynamic level requires. If an electron is removed from the neutral defect before the ions move, a rough electronic permittivity of 2.1 should replace 3.9. With silicon kept at 11.7, the image shift of that vertical level is about $0.24$ eV, relative to the same vertical level deep in the oxide. This number must not be added to a thermodynamic level.

At 400 K the thermal energy is $0.034$ eV, so an image shift of $0.092$ eV can appreciably change the equilibrium charge populations when $E_F$ is near the level. Whether equilibrium is reached depends on the capture and emission rates, which this calculation does not supply.

The image shifts found above under different assumptions are alternatives and should not be summed. The applied-field term is different: in linear media it adds, with its sign, to the image shift of the chosen model. A first-principles calculation of a particular defect must also include its bonding, its relaxation and the interface's transition layer. The value 0.09 eV is the electrostatic image contribution in the ideal two-medium model. The numerical output below lists the values used here and some further estimates. The tunnelling time and width printed there show only the scale set by penetration of the oxide barrier. The example level at 0.69 eV lies in the silicon gap, where bulk silicon has no state for elastic tunnelling, so these two numbers are not a lifetime or a level width of the defect.

## Table of computed values

```
Silica relative permittivity: 3.9
Silicon relative permittivity: 11.7
Distance from silicon: 0.50 nm
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
Image charge: -0.500 e
Charge seen from silicon: 1.500 e
Charge-to-image separation: 1.00 nm
Induced potential at charge: -0.1846 V
Interface energy, closed formula: -0.09231 eV
Interface energy, Poisson solution: -0.09231 eV
Interface energy, work of force: -0.09231 eV
Rise of +1/0 level: 0.0923 eV = 92.3 meV
Interface energy beside vacuum: 0.1093 eV
Neutral formation energy: 5.00 eV
Positive formation energy at E_F=0: 4.40 eV
Negative formation energy at E_F=0: 6.00 eV
+1/0 level, deep oxide: 0.6000 eV
+1/0 level, near silicon: 0.6923 eV
0/-1 level, deep oxide: 1.0000 eV
0/-1 level, near silicon: 0.9077 eV
Oxide field, rough operating value: 5.0 MV/cm
Field-induced level shift, magnitude: 0.250 eV
Field matching the image shift: 1.85 MV/cm
Silicon sheet density at this field: 1.08e+13 cm^-2
Gate distance from silicon: 2.0 nm
Total image shift with metal gate: 0.1231 eV
Silicon carrier density: 1.0e+17 cm^-3
Debye length in silicon: 14.9 nm
Image shift with dopant carriers: 0.0970 eV
Depth of conducting layer: 1.0 nm
Image shift with conducting layer: 0.1282 eV
Image shift, metal in place of silicon: 0.1846 eV
Silicon Thomas-Fermi wavevector: 20.86 nm^-1
Image shift, nonlocal silicon: 0.0647 eV
Image shift at 0.4 nm: 0.1154 eV
Image shift at 0.6 nm: 0.0769 eV
Silica electronic permittivity, rough: 2.1
Vertical-level image shift, frozen ions: 0.2385 eV
Temperature of use: 400 K
Thermal energy: 0.0345 eV
Conduction band offset, rough: 3.1 eV
Silicon gap, rough: 1.12 eV
Tunnelling mass, rough: 0.5 electron masses
Attempt time, rough: 1.0e-14 s
Tunnelling barrier: 3.53 eV
Elastic tunnelling time: 9.0e-12 s
Tunnelling width: 7.3e-05 eV
```
